# Nitrogen content of gamma-prime iron nitride from independent interstitial sites: verification in Python

```python
# RESULT UNDER TEST
# Gamma-prime iron nitride: per 4 Fe atoms, 1 ordered and 3 disorder sites for N.
# Independent sites in equilibrium with NH3/H2 obey
#     theta_s = K_s r / (1 + K_s r),   r = p(NH3) / p(H2)^(3/2),
# and N/Fe = (theta_o + 3 theta_d)/4 stays close to 1/4 only if K_o >> K_d
# and r lies in a window with K_o r >> 1 and 3 K_d r << 1.
# Symbols: K_o, K_d affinities (bar^0.5); r nitriding potential (bar^-0.5);
# delta = vacancies per cell at N/Fe = 1/4; w = repulsion of neighbouring N atoms.
# The Monte Carlo part restores that repulsion, which the isotherms neglect.
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import expit, xlogy

T = 800.0
K_o, K_d = 200.0, 1.0e-3
r_low, r_high = 0.3, 2.0
mass_Fe, mass_N = 55.845, 14.007
kT = constants.k * T / constants.e


def langmuir(K, r):
    return K * r / (1 + K * r)


def content(r, Ko=K_o, Kd=K_d):
    return (langmuir(Ko, r) + 3 * langmuir(Kd, r)) / 4


def weight_percent(y):
    return 100 * y * mass_N / (mass_Fe + y * mass_N)


def stoichiometric_r(Ko, Kd):
    return 1 / (Kd + np.sqrt(Kd**2 + 3 * Ko * Kd))


def enumerated(r):
    """Mean occupancies from an explicit sum over all 16 states of a cell."""
    energy = -kT * np.log(np.array([K_o, K_d, K_d, K_d]))
    mu = kT * np.log(r)
    states = np.array(list(itertools.product([0, 1], repeat=4)))
    weight = np.exp((states @ (mu - energy)) / kT)
    mean = weight @ states / weight.sum()
    return mean[0], mean[1]


# --- isotherms against the explicit sum over states
for r in (0.01, r_low, 1.0, r_high, 300.0):
    th_o, th_d = enumerated(r)
    assert abs(th_o / langmuir(K_o, r) - 1) < 1e-10
    assert abs(th_d / langmuir(K_d, r) - 1) < 1e-10

# --- isotherms and the 3/2 power against a closed solid + gas equilibrium
test_Ko, test_Kd, pressure = 20.0, 0.05, 2.0
start_NH3, start_H2 = 5.0, 4.0       # molecules per cell before uptake


def gas_after_uptake(theta):
    taken = theta[0] + 3 * theta[1]
    return np.array([start_NH3 - taken, start_H2 + 1.5 * taken])


def gibbs(logits):
    theta = expit(logits)
    free = expit(-logits)
    sites = np.array([1.0, 3.0])
    solid = sites @ (xlogy(theta, theta) + xlogy(free, free)
                     - theta * np.log([test_Ko, test_Kd]))
    n = gas_after_uptake(theta)
    return solid + n @ np.log(pressure * n / n.sum())


best = minimize(gibbs, [0.0, 0.0], method="Nelder-Mead",
                options=dict(xatol=1e-8, fatol=1e-14, maxiter=2000))
theta_eq = expit(best.x)
n_eq = gas_after_uptake(theta_eq)
p_eq = pressure * n_eq / n_eq.sum()
r_eq = p_eq[0] / p_eq[1]**1.5
# a minimum located from function values is good to about 1e-6
assert abs(theta_eq[0] / langmuir(test_Ko, r_eq) - 1) < 1e-4
assert abs(theta_eq[1] / langmuir(test_Kd, r_eq) - 1) < 1e-4


# --- stoichiometric point, slope and plateau
def enumerated_content(r):
    th_o, th_d = enumerated(r)
    return (th_o + 3 * th_d) / 4


r_star = stoichiometric_r(K_o, K_d)
r_root = brentq(lambda r: enumerated_content(r) - 0.25, 0.01, 100, xtol=1e-13)
assert abs(r_root / r_star - 1) < 1e-7
delta = 1 / (1 + K_o * r_star)
delta_simple = np.sqrt(3 * K_d / K_o)
assert abs(delta_simple / delta - 1) < 0.02


def numerical_slope(log_r, h=1e-4):
    return (enumerated_content(np.exp(log_r + h))
            - enumerated_content(np.exp(log_r - h))) / (2 * h)


for r in (r_low, r_star, r_high):
    a, b = langmuir(K_o, r), langmuir(K_d, r)
    formula = (a * (1 - a) + 3 * b * (1 - b)) / 4
    assert abs(numerical_slope(np.log(r)) / formula - 1) < 1e-6
slope_star = delta / 2 - delta**2 / 3
assert abs(numerical_slope(np.log(r_star)) / slope_star - 1) < 1e-6
flattest = minimize_scalar(numerical_slope, method="bounded",
                           bounds=(np.log(r_low), np.log(r_high)))
r_flat = np.exp(flattest.x)
assert abs(r_flat / r_star - 1) < 0.02     # differ at first order in delta

width = content(r_high) - content(r_low)
window = np.geomspace(r_low, r_high, 101)
exact_curve = np.array([enumerated_content(r) for r in window])
sinh_curve = 0.25 + delta / 2 * np.sinh(np.log(window / r_star))
sinh_error = np.max(np.abs(sinh_curve - exact_curve))
assert sinh_error < 0.02 * width            # dropped terms: defects squared

# --- independence without a difference of affinity is not enough
K_equal = 1 / (3 * r_star)
assert abs(content(r_star, K_equal, K_equal) - 0.25) < 1e-12
width_equal = (content(r_high, K_equal, K_equal)
               - content(r_low, K_equal, K_equal))
assert width_equal > 10 * width

# --- interacting lattice gas on the fcc lattice of octahedral sites
BASIS = np.array([[0, 0, 0], [0, 1, 1], [1, 0, 1], [1, 1, 0]])


def neighbours_in(occ, s, t):
    """Occupied neighbours on sublattice t of every site of sublattice s."""
    part = occ[t]
    for axis, step in enumerate(BASIS[t] - BASIS[s]):
        if step:
            part = part + np.roll(part, int(step), axis)
    return part


def neighbours(occ, s):
    return sum(neighbours_in(occ, s, t) for t in range(4) if t != s)


full = np.ones((4, 4, 4, 4), dtype=np.int8)
ordered = np.zeros_like(full)
ordered[0] = 1
disorder = full - ordered
assert np.all(neighbours(ordered, 0) == 0)
assert np.all(neighbours(disorder, 0) == 12)
for s in (1, 2, 3):
    assert np.all(neighbours(ordered, s) == 4)
    assert np.all(neighbours(disorder, s) == 8)


def monte_carlo(Ko, Kd, r, L, sweeps, seed):
    """Means and standard errors of vacancies, disorder N per cell and N/Fe."""
    rng = np.random.default_rng(seed)
    w_over_kT = np.log(Ko / Kd) / 4
    fill = langmuir(Ko * np.exp(-w_over_kT * np.arange(13)), r)
    occ = np.zeros((4, L, L, L), dtype=np.int8)
    occ[0] = 1
    record = []
    for sweep in range(sweeps + 200):
        for s in range(4):
            occ[s] = rng.random((L, L, L)) < fill[neighbours(occ, s)]
        if sweep >= 200:
            vac = 1 - np.count_nonzero(occ[0]) / L**3
            dis = np.count_nonzero(occ[1:]) / L**3
            record.append((vac, dis, (1 - vac + dis) / 4))
    blocks = np.array(record).reshape(20, -1, 3).mean(axis=1)
    return blocks.mean(axis=0), blocks.std(axis=0, ddof=1) / np.sqrt(20)


L_big, L_small = 14, 10
points = (r_low, r_star, r_high)
mc = [monte_carlo(K_o, K_d, r, L_big, 2000, 11 + j)
      for j, r in enumerate(points)]
small_mean, small_err = monte_carlo(K_o, K_d, r_star, L_small, 3000, 29)
star_mean, star_err = mc[1]
size_shift = small_mean - star_mean
assert np.all(np.abs(size_shift) < 5 * np.hypot(small_err, star_err))

energy_gap = kT * np.log(K_o / K_d)
w = energy_gap / 4
pair_estimate = 12 * K_d / K_o * (np.exp(w / kT) - 1)
extra = (star_mean[0] + star_mean[1]) / 2 - delta
excess = extra / delta
assert excess > 0.15
# the estimate counts single pairs; larger clusters add tens of per cent
assert 0.8 < extra / pair_estimate < 1.8
# pairs add vacancies and disorder atoms alike, so composition hardly moves
imbalance = star_mean[1] - star_mean[0]
assert abs(imbalance) < 0.25 * extra
mc_shifts = [m[0][2] - content(r) for m, r in zip(mc, points)]
assert max(abs(x) for x in mc_shifts) < 0.15 * width

# --- at N/Fe = 1/4 the independent-site law returns as K_o/K_d grows
# (not at fixed r and K_o, where the disorder isotherm gets relatively worse)
ratio_dilute = 1.0e8
Kd_dilute = K_o / ratio_dilute
r_dilute = stoichiometric_r(K_o, Kd_dilute)
delta_dilute = 1 / (1 + K_o * r_dilute)
dilute_mean, dilute_err = monte_carlo(K_o, Kd_dilute, r_dilute, L_big, 2000, 41)
excess_dilute = (dilute_mean[0] + dilute_mean[1]) / 2 / delta_dilute - 1
error_dilute = np.hypot(dilute_err[0], dilute_err[1]) / 2 / delta_dilute
assert abs(excess_dilute) < excess / 2 + 2 * error_dilute

# --- other neglected effects
warmer = 20.0
ratio_warm = np.exp(energy_gap / (kT * (T + warmer) / T))
delta_warm = 1 / (1 + ratio_warm / (1 + np.sqrt(1 + 3 * ratio_warm)))
assert delta_warm > delta
loss_low = content(0.9 * r_low) - content(r_low)
loss_star = content(0.9 * r_star) - content(r_star)

# --- printed numbers
print(f"temperature {T:.0f} K; kT {kT:.5f} eV")
print(f"K_o {K_o:.0f} bar^0.5; K_d {K_d:.4f} bar^0.5; ratio {K_o/K_d:.3g}")
print(f"window of r: {r_low:.1f} to {r_high:.1f} bar^-0.5")
print(f"atomic masses: Fe {mass_Fe:.3f}, N {mass_N:.3f} g/mol")
print("closed solid + gas test (separate parameters):")
print(f"  K_o {test_Ko:.0f}, K_d {test_Kd:.2f} bar^0.5; total {pressure:.0f} bar")
print(f"  initial NH3 {start_NH3:.0f}, H2 {start_H2:.0f} molecules per cell")
print(f"  final p(NH3) {p_eq[0]:.5f}, p(H2) {p_eq[1]:.5f} bar")
print(f"  final r {r_eq:.5f} bar^-0.5")
print(f"  minimized theta_o {theta_eq[0]:.5f}, theta_d {theta_eq[1]:.5f}")
print(f"  Langmuir  theta_o {langmuir(test_Ko, r_eq):.5f},"
      f" theta_d {langmuir(test_Kd, r_eq):.5f}")
print("independent sites: r (bar^-0.5), vacancies/cell, disorder N/cell,"
      " N/Fe, wt% N")
for r in (r_low, 1.0, r_star, r_high):
    print(f"  {r:.4f}  {1-langmuir(K_o, r):.6f}  {3*langmuir(K_d, r):.6f}"
          f"  {content(r):.6f}  {weight_percent(content(r)):.3f}")
print(f"r at N/Fe = 1/4: {r_star:.5f} bar^-0.5; flattest at {r_flat:.5f}")
print(f"delta {delta:.6f} per cell; sqrt(3 K_d/K_o) {delta_simple:.6f}")
print(f"slope dy/dln r at N/Fe = 1/4: {slope_star:.6f}")
print(f"width of N/Fe over window: {width:.6f}")
width_wt = weight_percent(content(r_high)) - weight_percent(content(r_low))
print(f"width in weight: {width_wt:.3f} wt% N")
print(f"largest error of sinh law in N/Fe: {sinh_error:.2e}")
print(f"equal affinities: K {K_equal:.4f} bar^0.5; width {width_equal:.4f} N/Fe")
print(f"ratio of widths, equal to unequal affinities: {width_equal/width:.1f}")
print(f"site free-energy gap {energy_gap:.4f} eV; w {w:.4f} eV")
print(f"w/kT {w/kT:.3f}; exp(w/kT) {np.exp(w/kT):.2f}")
print(f"Monte Carlo, {L_big}^3 cells: r, vacancies/cell, disorder N/cell,"
      " N/Fe, its error")
for r, (mean, err) in zip(points, mc):
    print(f"  {r:.4f}  {mean[0]:.5f}  {mean[1]:.5f}  {mean[2]:.6f}  {err[2]:.1e}")
print("N/Fe shifts from independent sites: "
      + ", ".join(f"{x:+.1e}" for x in mc_shifts))
print(f"errors at r*: vacancies {star_err[0]:.1e}, disorder N {star_err[1]:.1e}")
print(f"extra defects of each kind at r*: {extra:.5f} per cell")
print(f"single-pair estimate: {pair_estimate:.5f} per cell")
print(f"excess over delta at r*: {100*excess:.1f} %")
print(f"cell-size shift ({L_small}^3 minus {L_big}^3) at r*: vacancies"
      f" {size_shift[0]:+.1e}, N/Fe {size_shift[2]:+.1e}")
print(f"rarer defects, K_o/K_d {ratio_dilute:.0e}: delta {delta_dilute:.2e},"
      f" excess {100*excess_dilute:.1f} +/- {100*error_dilute:.1f} %")
print(f"delta at {T+warmer:.0f} K: {delta_warm:.6f}"
      f" ({100*(delta_warm/delta-1):+.1f} %)")
print(f"10 % lower effective r: N/Fe shift {loss_low:+.2e} at lower edge,"
      f" {loss_star:+.2e} at r*")
print("no test failed")
```

Output:

```
temperature 800 K; kT 0.06894 eV
K_o 200 bar^0.5; K_d 0.0010 bar^0.5; ratio 2e+05
window of r: 0.3 to 2.0 bar^-0.5
atomic masses: Fe 55.845, N 14.007 g/mol
closed solid + gas test (separate parameters):
  K_o 20, K_d 0.05 bar^0.5; total 2 bar
  initial NH3 5, H2 4 molecules per cell
  final p(NH3) 0.83536, p(H2) 1.16464 bar
  final r 0.66463 bar^-0.5
  minimized theta_o 0.93003, theta_d 0.03216
  Langmuir  theta_o 0.93003, theta_d 0.03216
independent sites: r (bar^-0.5), vacancies/cell, disorder N/cell, N/Fe, wt% N
  0.3000  0.016393  0.000900  0.246127  5.814
  1.0000  0.004975  0.002997  0.249505  5.890
  1.2893  0.003863  0.003863  0.250000  5.900
  2.0000  0.002494  0.005988  0.250874  5.920
r at N/Fe = 1/4: 1.28933 bar^-0.5; flattest at 1.28430
delta 0.003863 per cell; sqrt(3 K_d/K_o) 0.003873
slope dy/dln r at N/Fe = 1/4: 0.001927
width of N/Fe over window: 0.004747
width in weight: 0.106 wt% N
largest error of sinh law in N/Fe: 5.24e-05
equal affinities: K 0.2585 bar^0.5; width 0.2689 N/Fe
ratio of widths, equal to unequal affinities: 56.6
site free-energy gap 0.8415 eV; w 0.2104 eV
w/kT 3.052; exp(w/kT) 21.15
Monte Carlo, 14^3 cells: r, vacancies/cell, disorder N/cell, N/Fe, its error
  0.3000  0.01978  0.00332  0.245885  1.7e-05
  1.2893  0.00582  0.00567  0.249962  7.1e-06
  2.0000  0.00434  0.00784  0.250874  8.5e-06
N/Fe shifts from independent sites: -2.4e-04, -3.8e-05, +8.4e-07
errors at r*: vacancies 4.2e-05, disorder N 4.2e-05
extra defects of each kind at r*: 0.00188 per cell
single-pair estimate: 0.00121 per cell
excess over delta at r*: 48.7 %
cell-size shift (10^3 minus 14^3) at r*: vacancies -5.4e-05, N/Fe +3.2e-05
rarer defects, K_o/K_d 1e+08: delta 1.73e-04, excess 9.1 +/- 2.5 %
delta at 820 K: 0.004481 (+16.0 %)
10 % lower effective r: N/Fe shift -4.70e-04 at lower edge, -2.03e-04 at r*
no test failed
```
